# Flat-band shifts from sheet charges at three depths in a gate oxide: a program that tests the result

```python
"""
Result under test: a fixed sheet charge Q (C/m2) in a gate oxide, at distance x
from the gate, shifts the flat-band voltage by  -Q*x/eps_ox.
The shift is linear in x: zero at the gate, largest at the silicon interface.

Symbols: eps_ox, eps_si = permittivities; t_ox = oxide thickness;
phi_ms = gate-silicon work-function difference in volts;
screening = length over which the gate screens a field.
Independent road: the nonlinear Poisson equation is solved through gate, oxide
and p-type silicon, and the gate voltage giving a chosen silicon surface
potential is found by root search. Potential is zero in the silicon bulk.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

e = const.e
eps0 = const.epsilon_0
nm = 1e-9

# Inputs: round or rough typical values for SiO2 on p-type silicon
k_ox, k_si = 3.9, 11.7
eps_ox, eps_si = k_ox * eps0, k_si * eps0
t_ox = 10 * nm
number_density = 1e16            # elementary charges per m2
Q = e * number_density
temperature = 300.0
v_thermal = const.k * temperature / e
acceptors = 1e23                 # per m3
n_intrinsic = 1e16               # per m3
phi_ms = -1.0                    # V
ideal_screening = 1e-12          # m, practically an ideal conductor
poly_screening = 0.5 * nm        # heavily doped polysilicon gate, rough

# Mesh: gate cells, oxide cells, silicon cells
N_GATE, N_OX, N_SI = 240, 100, 300
GATE_FACE, SI_FACE = N_GATE, N_GATE + N_OX
N_CELLS = N_GATE + N_OX + N_SI
SI_DEPTH = 1000 * nm


def node_volume(widths, mask):
    """Length of the masked material belonging to each node."""
    part = widths * mask
    volume = np.zeros(len(widths) + 1)
    volume[:-1] += part / 2
    volume[1:] += part / 2
    return volume


def solve_potential(v_gate, sheet, doping, screening):
    """Potential at all nodes; sheet = charge per area at each oxide node."""
    grading = np.sinh(7 * np.linspace(0, 1, N_SI + 1)) / np.sinh(7)
    widths = np.concatenate([np.full(N_GATE, screening / 20),
                             np.full(N_OX, t_ox / N_OX),
                             np.diff(SI_DEPTH * grading)])
    cell = np.arange(N_CELLS)
    in_oxide = (cell >= GATE_FACE) & (cell < SI_FACE)
    coupling = np.where(in_oxide, eps_ox, eps_si) / widths
    gate_response = node_volume(widths, cell < GATE_FACE) * eps_si / screening**2
    si_volume = node_volume(widths, cell >= SI_FACE)
    fixed = np.zeros(N_CELLS + 1)
    fixed[GATE_FACE:SI_FACE + 1] = sheet

    metal = v_gate - phi_ms
    phi = np.zeros(N_CELLS + 1)
    phi[:GATE_FACE] = metal
    phi[GATE_FACE:SI_FACE + 1] = np.linspace(metal, 0, N_OX + 1)
    minority = n_intrinsic**2 / doping
    for _ in range(400):
        holes = doping * np.exp(-phi / v_thermal)
        electrons = minority * np.exp(phi / v_thermal)
        charge = (si_volume * e * (holes - electrons - doping + minority)
                  + fixed - gate_response * (phi - metal))
        flux = coupling * np.diff(phi)
        residual = np.diff(flux) + charge[1:-1]
        slope = si_volume * e * (holes + electrons) / v_thermal + gate_response
        bands = np.zeros((3, N_CELLS - 1))
        bands[0, 1:] = coupling[1:-1]
        bands[1] = -(coupling[1:] + coupling[:-1]) - slope[1:-1]
        bands[2, :-1] = coupling[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        largest = np.max(np.abs(step))
        phi[1:-1] += step * min(1.0, 0.2 / max(largest, 1e-30))
        if largest < 1e-9:
            return phi
    raise RuntimeError("Poisson solver did not converge")


def gate_voltage(sheet, surface_potential=0.0, doping=acceptors,
                 screening=ideal_screening):
    """Gate voltage at which the silicon surface has the given potential."""
    def mismatch(v):
        return solve_potential(v, sheet, doping, screening)[SI_FACE] - surface_potential
    return brentq(mismatch, -3.0, 1.0, xtol=1e-9)


def sheet_at(fraction, charge=Q):
    """Sheet charge at a given fraction of the oxide thickness from the gate."""
    sheet = np.zeros(N_OX + 1)
    sheet[int(round(fraction * N_OX))] = charge
    return sheet


def shift_formula(x, charge=Q):
    return -charge * x / eps_ox


no_charge = np.zeros(N_OX + 1)

# Flat-band shift at five positions, and its linearity
fractions = np.array([0, 0.25, 0.5, 0.75, 1.0])
v_fb_clean = gate_voltage(no_charge)
v_fb_solved = np.array([gate_voltage(sheet_at(f)) for f in fractions])
shift_solved = v_fb_solved - v_fb_clean
shift_derived = shift_formula(fractions * t_ox)
largest_difference = np.max(np.abs(shift_solved - shift_derived))
assert abs(v_fb_clean - phi_ms) < 1e-6
# the almost ideal gate still screens over 1e-12 m, worth about 0.02 mV
assert largest_difference < 1e-4
curvature = np.max(np.abs(np.diff(shift_solved, 2)))
assert curvature < 1e-6

# Negative charge shifts the other way
shift_negative = gate_voltage(sheet_at(1.0, -Q)) - v_fb_clean
assert abs(shift_negative - shift_formula(t_ox, -Q)) < 1e-4

# The shift does not depend on doping
low_doping = 1e22
shift_low_doping = (gate_voltage(sheet_at(1.0), doping=low_doping)
                    - gate_voltage(no_charge, doping=low_doping))
assert abs(shift_low_doping - shift_formula(t_ox)) < 1e-4

# Away from flat band the whole curve moves by the same voltage
rigid_shifts = []
for psi in (-0.1, 0.3):
    for f in (0.5, 1.0):
        moved = gate_voltage(sheet_at(f), psi) - gate_voltage(no_charge, psi)
        assert abs(moved - shift_formula(f * t_ox)) < 1e-4
        if f == 1.0:
            rigid_shifts.append(moved)

# Oxide field at flat band with the sheet at mid-oxide
phi_mid = solve_potential(v_fb_solved[2], sheet_at(0.5), acceptors, ideal_screening)
middle = GATE_FACE + N_OX // 2
field_left = -(phi_mid[middle] - phi_mid[GATE_FACE]) / (t_ox / 2)
field_right = -(phi_mid[SI_FACE] - phi_mid[middle]) / (t_ox / 2)
assert abs(field_left + Q / eps_ox) < 1e-4 * Q / eps_ox
assert abs(field_right) < 1e-4 * Q / eps_ox

# Neglected effect: finite screening length of a polysilicon gate
poly_extra = -Q * poly_screening / eps_si
for f in (0.0, 0.5, 1.0):
    soft = (gate_voltage(sheet_at(f), screening=poly_screening)
            - gate_voltage(no_charge, screening=poly_screening))
    assert abs(soft - shift_formula(f * t_ox) - poly_extra) < 1e-4
assert abs(poly_extra) < v_thermal   # linear screening is reasonable

# Neglected effect: interface charge spread over the last nanometre
spread_width = 1 * nm
n_spread = int(round(spread_width / t_ox * N_OX))
weights = np.ones(n_spread + 1)
weights[[0, -1]] = 0.5
spread_sheet = np.zeros(N_OX + 1)
spread_sheet[-n_spread - 1:] = Q * weights / weights.sum()
shift_spread = shift_formula(t_ox - spread_width / 2)
assert abs(gate_voltage(spread_sheet) - v_fb_clean - shift_spread) < 1e-4

# Neglected effect: random number of charges in a device of finite area
area = (1e-6)**2
device_spread = e * t_ox / eps_ox * np.sqrt(number_density / area)
counts = np.random.default_rng(1).poisson(number_density * area, 40000)
sampled_spread = np.std(shift_formula(t_ox, e * counts / area))
assert abs(sampled_spread / device_spread - 1) < 0.02   # sampling error 0.4 %


# Neglected effect: uneven potential of single charges at the interface
def point_potential(rho, z):
    """Potential times eps0/e of a unit charge on the oxide-silicon plane."""
    return 1 / (2 * np.pi * (k_ox + k_si) * np.hypot(rho, z))


def field_z(rho, z, d=1e-4):
    return -(point_potential(rho, z + d) - point_potential(rho, z - d)) / (2 * d)


def field_rho(rho, z, d=1e-4):
    return -(point_potential(rho + d, z) - point_potential(rho - d, z)) / (2 * d)


# Gauss's law on a closed cylinder, lengths in nm, silicon at z > 0
radius, top, bottom = 3.0, 2.0, -4.0
enclosed = (k_si * quad(lambda r: 2 * np.pi * r * field_z(r, top), 0, radius)[0]
            - k_ox * quad(lambda r: 2 * np.pi * r * field_z(r, bottom), 0, radius)[0]
            + 2 * np.pi * radius * (
                k_si * quad(lambda z: field_rho(radius, z), 0, top)[0]
                + k_ox * quad(lambda z: field_rho(radius, z), bottom, 0)[0]))
assert abs(enclosed - 1) < 1e-5
mean_spacing = 1 / np.sqrt(number_density)
ripple = e / eps0 * point_potential(mean_spacing / 2, 0.0)

# Neglected effects: breakdown and tunnelling
breakdown_field = 1e9            # V/m, rough
oxide_field = Q / eps_ox
barrier = 3.1                    # eV, rough
tunnel_mass = 0.4                # free-electron masses, rough
lowest_barrier = barrier - abs(shift_formula(t_ox))


def decay_rate(height):
    return np.sqrt(2 * tunnel_mass * const.m_e * height * e) / const.hbar


exponent = 2 * decay_rate(lowest_barrier) * t_ox


def wave_equation(s, y):
    """Schroedinger equation in the sloping barrier, s = position / t_ox."""
    height = lowest_barrier + (barrier - lowest_barrier) * s
    return [y[1], (decay_rate(height) * t_ox)**2 * y[0]]


wave = solve_ivp(wave_equation, (0, 1), [1.0, exponent / 2], rtol=1e-8, atol=1e-10)
exponent_solved = 2 * np.log(wave.y[0, -1])
assert exponent < exponent_solved < 1.15 * exponent
log_tunnelling = -exponent / np.log(10)

print("INPUTS (round or rough typical values)")
print(f"oxide thickness: {t_ox/nm:.1f} nm")
print(f"relative permittivity, oxide: {k_ox:.1f}; silicon: {k_si:.1f}")
print(f"sheet density: {number_density/1e4:.1e} charges/cm2")
print(f"acceptor density: {acceptors/1e6:.1e} /cm3")
print(f"intrinsic density: {n_intrinsic/1e6:.1e} /cm3")
print(f"temperature: {temperature:.0f} K; kT/e: {v_thermal*1e3:.2f} mV")
print(f"work-function difference phi_ms: {phi_ms:.3f} V")
print("INTERMEDIATE VALUES")
print(f"elementary charge: {e:.6e} C")
print(f"vacuum permittivity: {eps0:.6e} F/m")
print(f"oxide permittivity: {eps_ox:.4e} F/m")
print(f"sheet charge Q: {Q:.4e} C/m2 = {Q*100:.4f} uC/cm2")
print(f"field size Q/eps_ox: {oxide_field:.4e} V/m = {oxide_field/1e8:.4f} MV/cm")
print(f"slope of shift: {shift_formula(nm)*1e3:.2f} mV per nm")
print("FLAT-BAND RESULTS")
for name, i in (("gate", 0), ("mid-oxide", 2), ("interface", 4)):
    print(f"{name}: x = {fractions[i]*t_ox/nm:.1f} nm, shift formula "
          f"{shift_derived[i]+0.0:.4f} V, solver {shift_solved[i]:.4f} V, "
          f"V_FB {phi_ms+shift_derived[i]:.4f} V")
print(f"largest solver-formula difference, 5 positions: {largest_difference*1e3:.3f} mV")
print(f"interface shift, negative charge (solver): {shift_negative:.4f} V")
print(f"interface shift, doping {low_doping/1e6:.0e} /cm3 (solver): {shift_low_doping:.4f} V")
print(f"interface shift at surface potential -0.1 V (solver): {rigid_shifts[0]:.4f} V")
print(f"interface shift at surface potential +0.3 V (solver): {rigid_shifts[1]:.4f} V")
print(f"mid-oxide sheet, field on gate side (solver): {field_left/1e8:.4f} MV/cm")
print(f"mid-oxide sheet, field on silicon side (solver): {abs(field_right)/1e8:.4f} MV/cm")
print("NEGLECTED EFFECTS")
print(f"gate screening length (rough): {poly_screening/nm:.2f} nm")
print(f"extra shift from gate screening: {poly_extra*1e3:.2f} mV")
print(f"interface charge spread over: {spread_width/nm:.1f} nm")
print(f"shift with spread charge: {shift_spread:.4f} V")
print(f"change due to spreading: {(shift_spread-shift_formula(t_ox))*1e3:+.2f} mV")
print(f"device area: {area*1e12:.1f} um2; mean number of charges: {number_density*area:.0f}")
print(f"device-to-device spread of interface shift: {device_spread*1e3:.2f} mV")
print(f"mean spacing of charges: {mean_spacing/nm:.1f} nm")
print(f"single-charge potential at half spacing, unscreened: {ripple*1e3:.1f} mV")
print(f"breakdown field (rough): {breakdown_field/1e8:.0f} MV/cm")
print(f"oxide field / breakdown field: {oxide_field/breakdown_field:.3f}")
print(f"barrier (rough): {barrier:.1f} eV; lowest value in oxide: {lowest_barrier:.3f} eV")
print(f"tunnelling mass (rough): {tunnel_mass:.1f} electron masses")
print(f"log10 of tunnelling factor (overestimate): {log_tunnelling:.1f}")
print("tests ok")
```

It prints:

```
INPUTS (round or rough typical values)
oxide thickness: 10.0 nm
relative permittivity, oxide: 3.9; silicon: 11.7
sheet density: 1.0e+12 charges/cm2
acceptor density: 1.0e+17 /cm3
intrinsic density: 1.0e+10 /cm3
temperature: 300 K; kT/e: 25.85 mV
work-function difference phi_ms: -1.000 V
INTERMEDIATE VALUES
elementary charge: 1.602177e-19 C
vacuum permittivity: 8.854188e-12 F/m
oxide permittivity: 3.4531e-11 F/m
sheet charge Q: 1.6022e-03 C/m2 = 0.1602 uC/cm2
field size Q/eps_ox: 4.6398e+07 V/m = 0.4640 MV/cm
slope of shift: -46.40 mV per nm
FLAT-BAND RESULTS
gate: x = 0.0 nm, shift formula 0.0000 V, solver -0.0000 V, V_FB -1.0000 V
mid-oxide: x = 5.0 nm, shift formula -0.2320 V, solver -0.2320 V, V_FB -1.2320 V
interface: x = 10.0 nm, shift formula -0.4640 V, solver -0.4640 V, V_FB -1.4640 V
largest solver-formula difference, 5 positions: 0.015 mV
interface shift, negative charge (solver): 0.4640 V
interface shift, doping 1e+16 /cm3 (solver): -0.4640 V
interface shift at surface potential -0.1 V (solver): -0.4640 V
interface shift at surface potential +0.3 V (solver): -0.4640 V
mid-oxide sheet, field on gate side (solver): -0.4640 MV/cm
mid-oxide sheet, field on silicon side (solver): 0.0000 MV/cm
NEGLECTED EFFECTS
gate screening length (rough): 0.50 nm
extra shift from gate screening: -7.73 mV
interface charge spread over: 1.0 nm
shift with spread charge: -0.4408 V
change due to spreading: +23.20 mV
device area: 1.0 um2; mean number of charges: 10000
device-to-device spread of interface shift: 4.64 mV
mean spacing of charges: 10.0 nm
single-charge potential at half spacing, unscreened: 36.9 mV
breakdown field (rough): 10 MV/cm
oxide field / breakdown field: 0.046
barrier (rough): 3.1 eV; lowest value in oxide: 2.636 eV
tunnelling mass (rough): 0.4 electron masses
log10 of tunnelling factor (overestimate): -45.7
tests ok
```
